# Quadratic Low-Temperature Conductivity of Polycrystalline Silicon Films and Its Limits: test program

```python
# Result under test: phonons with free path d*w_g/w (grain boundaries) carry
#   kappa = zeta(3) kB^3 d w_g T^2 / (pi^2 hbar^2) * sum over branches of 1/v^2,
# while a constant free path gives T^3. In a film with diffuse surfaces the
# T^2 law holds only well above T_h = hbar d w_g / (kB h).
# Symbols: d grain size, w angular frequency, w_g frequency where path = d,
#   h film thickness, v sound speed, x = hbar w / (kB T),
#   J(s) = integral of x^s e^x/(e^x-1)^2 from 0 to infinity.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import expn, gamma, zeta, digamma

kB, hbar, pi = const.k, const.hbar, np.pi

# Round model parameters; the silicon values are rough typical ones.
grain = 50e-9            # m
thickness = 2e-6         # m
w_g = 1e13               # rad/s
# (speed m/s, top frequency rad/s, number of branches)
branches = [(5400.0, 2.5e13, 2), (9000.0, 7.0e13, 1)]
umklapp_B, umklapp_C = 2e-19, 150.0   # rate = B w^2 T exp(-C/T)
defect_A = 2e-45                       # rate = A w^4, s^3
doped_sigma = 1e5                      # S/m, heavily doped film
inv_v2 = sum(m / v**2 for v, _, m in branches)
T_h = hbar * grain * w_g / (kB * thickness)


def J(s):
    return gamma(s + 1) * zeta(s)


def film_factor(delta):
    """In-plane reduction by diffuse surfaces, delta = thickness/path."""
    return 1 - 1.5 / delta * (0.25 - expn(3, delta) + expn(5, delta))


def kappa_square_law(T, velocity_sum=inv_v2):
    return zeta(3) * kB**3 * grain * w_g * T**2 / (pi * hbar)**2 * velocity_sum


def kappa_cube_law(T, path, velocity_sum=inv_v2):
    return 2 * pi**2 * kB**4 * path * T**3 / (45 * hbar**3) * velocity_sum


rules = {n: np.polynomial.legendre.leggauss(n) for n in (400, 800)}


def kappa(T, surfaces=False, dispersion=False, umklapp=False,
          defects=False, floor=False, nodes=400):
    """Frequency integral for the conductivity, W/(m K)."""
    node, weight = rules[nodes]
    u, wu = (node + 1) / 2, weight / 2
    total = 0.0
    for v, w_top, mult in branches:
        x_top = min(60.0, hbar * w_top / (kB * T)) if dispersion else 60.0
        x, dx = x_top * u**3, 3 * x_top * u**2 * wu
        w = x * kB * T / hbar
        if dispersion:      # w = w_top sin(v k / w_top)
            k = w_top / v * np.arcsin(w / w_top)
            v_group = v * np.sqrt(1 - (w / w_top)**2)
        else:
            k, v_group = w / v, v
        path = grain * w_g / w
        if floor:
            path = np.maximum(path, grain)
        rate = 0.0
        if umklapp:
            rate = rate + umklapp_B * w**2 * T * np.exp(-umklapp_C / T)
        if defects:
            rate = rate + defect_A * w**4
        path = 1 / (1 / path + rate / v_group)
        if surfaces:
            path = path * film_factor(thickness / path)
        heat = kB * (x / 2 / np.sinh(x / 2))**2
        total += mult * np.sum(dx * k**2 * heat * path) * kB * T / hbar
    return total / (6 * pi**2)


def exponent(T, **options):
    s = 1.01
    return np.log(kappa(T * s, **options) / kappa(T / s, **options)) / (2 * np.log(s))


def mode_heat(w, T):
    """Heat capacity of a mode by finite difference of its energy."""
    step = 1e-3 * T
    energy = [hbar * w / np.expm1(hbar * w / (kB * t)) for t in (T - step, T + step)]
    return (energy[1] - energy[0]) / (2 * step)


# Test: the thermal integrals, including a non-integer power.
for s in (2.0, 2.5, 3.0, 4.0):
    value = quad(lambda x: x**(s - 2) * (x / 2 / np.sinh(x / 2))**2 * x**2
                 / x**2 * x**0 if x > 0 else 0.0, 0, 80, limit=200)[0]
    assert abs(value / J(s) - 1) < 1e-6

# Test: explicit sum over a grid of wavevectors, one transverse branch.
v_t = branches[0][0]
dk = 0.25 * kB * 10.0 / (hbar * v_t)
axis = (np.arange(110) + 0.5) * dk
kx, ky, kz = axis[:, None, None], axis[None, :, None], axis[None, None, :]
k_abs = np.sqrt(kx**2 + ky**2 + kz**2)
w_grid = v_t * k_abs
vx2_over_v = v_t * (kx / k_abs)**2
sums = {"grain": [], "constant": []}
for T in (10.0, 12.0):
    carried = mode_heat(w_grid, T) * vx2_over_v
    sums["grain"].append(8 * (dk / (2 * pi))**3 * np.sum(carried * grain * w_g / w_grid))
    sums["constant"].append(8 * (dk / (2 * pi))**3 * np.sum(carried) * grain)
sum_error = sums["grain"][0] / kappa_square_law(10.0, 1 / v_t**2) - 1
assert abs(sum_error) < 2e-3
assert abs(sums["constant"][0] / kappa_cube_law(10.0, grain, 1 / v_t**2) - 1) < 2e-3
sum_exponent = {name: np.log(p[1] / p[0]) / np.log(1.2) for name, p in sums.items()}
assert abs(sum_exponent["grain"] - 2) < 0.01
assert abs(sum_exponent["constant"] - 3) < 0.01

# Test: surface factor against the average over positions and directions.
for delta in (0.1, 1.0, 8.0):
    direct = dblquad(lambda depth, mu: 1.5 * (1 - mu**2) * (-np.expm1(-depth * delta / mu)),
                     1e-12, 1, 0, 1, epsabs=1e-8, epsrel=1e-7)[0]
    assert abs(direct / film_factor(delta) - 1) < 1e-5

# Test: first surface correction on the warm side.
warm_coefficient = 0.375 * J(2) / J(3)
T = T_h / 0.02
loss = 1 - kappa(T, surfaces=True) / kappa_square_law(T)
assert abs(loss / (0.02 * warm_coefficient) - 1) < 0.01

# Test: cubic law with a logarithm on the cold side (of the model).
log_constant = float(1 - np.euler_gamma - digamma(5) - mp.zeta(4, derivative=1) / mp.zeta(4))
T = 1e-3 * T_h
cold_log = np.log(T_h / T) + log_constant
cold_law = kB / (6 * pi**2) * (kB * T / hbar)**3 * 0.75 * thickness * J(4) * cold_log * inv_v2
assert abs(kappa(T, surfaces=True) / cold_law - 1) < 2e-3
cold_exponent = exponent(T, surfaces=True)
assert abs(cold_exponent - (3 - 1 / cold_log)) < 5e-3

# Test: curved-branch formula against an integral over wavevector.
k_integral = 0.0
for v, w_top, mult in branches:
    def integrand(q):        # q = v k / w_top
        w = w_top * np.sin(q)
        return (w_top / v)**3 * q**2 * v * np.cos(q) * mode_heat(w, 20.0) * grain * w_g / w
    k_integral += mult * quad(integrand, 1e-9, pi / 2, limit=200)[0] / (6 * pi**2)
assert abs(k_integral / kappa(20.0, dispersion=True) - 1) < 1e-4

# Test: node doubling for the complete model.
full = dict(surfaces=True, dispersion=True, umklapp=True, defects=True)
node_shift = max(abs(kappa(t, nodes=800, **full) / kappa(t, **full) - 1)
                 for t in (0.5, 10.0, 40.0))
assert node_shift < 1e-4

# Worked example.
x_peak = brentq(lambda x: x / np.tanh(x / 2) - 3, 1, 5)
xs = np.linspace(0.5, 8, 75001)
assert abs(xs[np.argmax(xs * (xs / 2 / np.sinh(xs / 2))**2)] - x_peak) < 1e-3
w_peak = x_peak * kB * 10.0 / hbar
temps = np.arange(0.5, 80.01, 0.25)
slopes = np.array([exponent(t, **full) for t in temps])
inside = np.abs(slopes - 2) < 0.2
low = high = int(np.argmin(np.abs(temps - 10)))
assert inside[low]
while low > 0 and inside[low - 1]:
    low -= 1
while high < len(temps) - 1 and inside[high + 1]:
    high += 1

print(f"grain size d: {grain*1e9:.0f} nm")
print(f"film thickness h: {thickness*1e9:.0f} nm")
print(f"frequency w_g where path = d: {w_g:.1e} rad/s")
for (v, w_top, m), name in zip(branches, ("transverse", "longitudinal")):
    print(f"{name}: {m} branch(es), speed {v:.0f} m/s, top {w_top:.1e} rad/s")
print(f"umklapp B: {umklapp_B:.1e} s/K, C: {umklapp_C:.0f} K")
print(f"point-defect A: {defect_A:.1e} s^3")
print(f"J(2), J(3), J(4): {J(2):.4f}, {J(3):.4f}, {J(4):.4f}")
print(f"wavevector sum / T^2 formula - 1: {100*sum_error:.3f} %")
print(f"wavevector-sum exponent, path ~ 1/w: {sum_exponent['grain']:.4f}")
print(f"wavevector-sum exponent, constant path: {sum_exponent['constant']:.4f}")
print(f"surface temperature T_h: {T_h:.3f} K")
print(f"warm-side coefficient (3/8)J(2)/J(3): {warm_coefficient:.4f}")
print(f"cold-side constant c: {log_constant:.4f}")
print(f"film exponent at T_h/1000 (model only): {cold_exponent:.3f}")
print(f"x at peak of heat spectrum: {x_peak:.3f}")
print(f"peak frequency at 10 K: {w_peak:.3e} rad/s")
print(f"grain-boundary path at that peak: {grain*w_g/w_peak*1e9:.1f} nm")
print(f"transverse wavelength at that peak: {2*pi*v_t/w_peak*1e9:.1f} nm")
print(f"kappa at 10 K, T^2 law: {kappa_square_law(10.0):.4f} W/(m K)")
print(f"kappa at 10 K, constant path d: {kappa_cube_law(10.0, grain):.4f} W/(m K)")
print("columns: T (K); kappa in W/(m K): T^2 law, with surfaces, full;")
print("  then local exponent: with surfaces, full")
for T in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0, 40.0):
    print(f"{T:5.1f} {kappa_square_law(T):.4e} {kappa(T, surfaces=True):.4e} "
          f"{kappa(T, **full):.4e} {exponent(T, surfaces=True):.3f} {exponent(T, **full):.3f}")
print(f"full exponent within 0.2 of 2: {temps[low]:.2f} to {temps[high]:.2f} K")
print("shift of kappa from the T^2 law, at 10 K and 20 K:")
effects = {"surfaces": "surfaces", "curved branches and tops": "dispersion",
           "umklapp": "umklapp", "point defects": "defects", "path not below d": "floor"}
for label, key in effects.items():
    a, b = [100 * (kappa(t, **{key: True}) / kappa(t) - 1) for t in (10.0, 20.0)]
    print(f"  {label}: {a:.2g} %, {b:.2g} %")
slow_sum = sum(m / (v * (0.9 if v == v_t else 1.0))**2 for v, _, m in branches)
print(f"  transverse speed 10 % lower: {100*(slow_sum/inv_v2-1):.1f} % at both")
lorenz = pi**2 / 3 * (kB / const.e)**2
a, b = [100 * lorenz * doped_sigma * t / kappa_square_law(t) for t in (10.0, 20.0)]
print(f"  electrons if doped to {doped_sigma:.0e} S/m: {a:.1f} %, {b:.1f} %")
a, b = [exponent(t, floor=True, **full) for t in (10.0, 20.0)]
print(f"full exponent with path not below d, 10 K and 20 K: {a:.3f}, {b:.3f}")
for (v, _, _), name in zip(branches, ("transverse", "longitudinal")):
    T_wave = 2 * pi * hbar * v / (grain * kB * x_peak)
    print(f"{name} peak wavelength equals d at: {T_wave:.2f} K")
print(f"thickness quantization temperature: {pi*hbar*v_t/(thickness*kB):.3f} K")
print(f"largest shift on doubling the nodes: {100*node_shift:.1e} %")
print("every check passed")
```

It prints:

```
grain size d: 50 nm
film thickness h: 2000 nm
frequency w_g where path = d: 1.0e+13 rad/s
transverse: 2 branch(es), speed 5400 m/s, top 2.5e+13 rad/s
longitudinal: 1 branch(es), speed 9000 m/s, top 7.0e+13 rad/s
umklapp B: 2.0e-19 s/K, C: 150 K
point-defect A: 2.0e-45 s^3
J(2), J(3), J(4): 3.2899, 7.2123, 25.9758
wavevector sum / T^2 formula - 1: -0.055 %
wavevector-sum exponent, path ~ 1/w: 2.0009
wavevector-sum exponent, constant path: 3.0000
surface temperature T_h: 1.910 K
warm-side coefficient (3/8)J(2)/J(3): 0.1711
cold-side constant c: -1.0197
film exponent at T_h/1000 (model only): 2.831
x at peak of heat spectrum: 2.576
peak frequency at 10 K: 3.372e+12 rad/s
grain-boundary path at that peak: 148.3 nm
transverse wavelength at that peak: 10.1 nm
kappa at 10 K, T^2 law: 0.1166 W/(m K)
kappa at 10 K, constant path d: 0.0550 W/(m K)
columns: T (K); kappa in W/(m K): T^2 law, with surfaces, full;
  then local exponent: with surfaces, full
  0.5 2.9158e-04 1.8199e-04 1.8199e-04 2.341 2.341
  1.0 1.1663e-03 8.8598e-04 8.8611e-04 2.228 2.229
  2.0 4.6653e-03 4.0151e-03 4.0175e-03 2.137 2.138
  5.0 2.9158e-02 2.7370e-02 2.7468e-02 2.061 2.068
 10.0 1.1663e-01 1.1294e-01 1.1461e-01 2.032 2.063
 20.0 4.6653e-01 4.5903e-01 4.8503e-01 2.016 2.072
 40.0 1.8661e+00 1.8510e+00 1.7077e+00 2.008 1.442
full exponent within 0.2 of 2: 1.25 to 29.50 K
shift of kappa from the T^2 law, at 10 K and 20 K:
  surfaces: -3.2 %, -1.6 %
  curved branches and tops: 1.5 %, 5.7 %
  umklapp: -2.5e-08 %, -0.00018 %
  point defects: -0.004 %, -0.032 %
  path not below d: 0.84 %, 19 %
  transverse speed 10 % lower: 19.9 % at both
  electrons if doped to 1e+05 S/m: 20.9 %, 10.5 %
full exponent with path not below d, 10 K and 20 K: 2.121, 2.521
transverse peak wavelength equals d at: 2.01 K
longitudinal peak wavelength equals d at: 3.35 K
thickness quantization temperature: 0.065 K
largest shift on doubling the nodes: 1.7e-04 %
every check passed
```
